# Why a ferromagnetic contact has one asymptotic barrier for both spins

**Question.** In a ferromagnetic metal, up and down electrons can see potentials that differ by an electronvolt or more. Gap states and transmission at its contact with a nonmagnetic semiconductor can also depend on spin. Does each spin then have its own Schottky barrier?

**Answer.** No, provided that "barrier" means the asymptotic one,

$$
\Phi_\sigma=E_{c,\sigma}(\text{deep})-E_F,\qquad \sigma=\pm1\ \text{for up/down}.
$$

"Deep" means many gap-state decay lengths from the metal, but still close compared with the depletion width. The contact is ideal, unbiased and collinear, $E_F$ lies in the semiconductor gap, and spin-orbit coupling and external magnetic fields are neglected. The barriers can differ only if the Fermi levels or the deep band edges differ, so each must be examined.

## One Fermi level

At fixed total electron number, let $\delta N$ electrons pass from down to up. The energy changes by $(\mu_\uparrow-\mu_\downarrow)\delta N$. When both spins have states at the Fermi level, this first-order change must vanish in equilibrium for either sign of $\delta N$, so $\mu_\uparrow=\mu_\downarrow=E_F$. In a half-metal at zero temperature a transfer costs energy in both directions instead; $E_F$ is then set by the metallic spin and lies in the gap of the other, so there is still one level. Exchange splitting moves bands relative to this level; it does not create a second level.

Under current, spin accumulation can make $\mu_\uparrow\ne\mu_\downarrow$. Barriers measured from the separate levels then differ by that amount, but this is no longer the equilibrium barrier.

## One deep potential

In density-functional theory, in atomic units,

$$
v_\sigma=v_{\rm ion}+v_H[n_\uparrow+n_\downarrow]+v_{xc,\sigma}.
$$

The Hartree potential $v_H$ depends on total charge and has no spin index. Only exchange and correlation can separate the edges. Let $n=n_\uparrow+n_\downarrow$ and $m=n_\uparrow-n_\downarrow$. For local exchange,

$$
v_{x,\sigma}=-\left(\frac{6n_\sigma}{\pi}\right)^{1/3},\qquad
n_\sigma=\frac{n+\sigma m}{2}.
$$

At finite $n$ and small $m$,

$$
v_{x,\sigma}=-\left(\frac{3n}{\pi}\right)^{1/3}
\left(1+\frac{\sigma m}{3n}+\dots\right).
$$

Subtracting the two spins cancels the first term and doubles the second:

$$
v_{x,\uparrow}-v_{x,\downarrow}
\simeq-\frac23\left(\frac3\pi\right)^{1/3}n^{-2/3}m .
$$

The splitting is therefore tied to the local moment. Local correlation keeps this linear form, because its energy density is even in $m$.

Could a uniform splitting sustain itself deep inside? Suppose it is small enough that $E_F$ remains in both spin gaps. Each spin then has the same filled valence bands, since a rigid shift changes neither their wavefunctions nor their occupation. The resulting moment is zero, and so is the exchange splitting it produces. The assumed splitting is not self-consistent. With equal potentials, both spins have the same deep band edge.

The argument excludes a rigid shift only. A splitting that alternates from site to site, with zero net moment, can sustain itself if exchange is strong enough, and it would separate the two band edges. In the chain used below this needs $I$ above about 5.3 eV, far beyond the 1 eV adopted. "Nonmagnetic" means stable against such order. Near the instability the induced moment decays more slowly than the gap states (over about 5.5 Å at $I=5$ eV, against about 3 Å), so "deep" must then be measured by that longer length. A magnetic semiconductor escapes the conclusion because its bulk carries a splitting of its own.

## What the interface does

Near the metal, $m$ is not zero, because metal wavefunctions continue into the gap. A chain with layer spacing $d$, hopping $-t$ and alternating site energies $\pm\delta$ about midgap shows how they decay. Let $\varepsilon=E-E_{\rm mid}$, with amplitudes $a$ and $b$ on the high and low sites. A wave with phase $q$ per layer obeys

$$
(\varepsilon-\delta)a=-2t\cos q\,b,\qquad
(\varepsilon+\delta)b=-2t\cos q\,a .
$$

Multiplying the equations and cancelling $ab$ gives $\varepsilon^2-\delta^2=4t^2\cos^2q$. In the gap the left side is negative, so set $q=\pi/2+i\kappa d$. Then $\cos^2q=-\sinh^2(\kappa d)$ and

$$
\sinh^2(\kappa d)=\frac{\delta^2-\varepsilon^2}{4t^2}.
$$

The density of states at $E_F$ decays as $A_\sigma e^{-2\kappa z}$. The exponent belongs to the semiconductor, and in this one-orbital chain it is common to both spins. A real semiconductor has several evanescent branches of different symmetry. In an $sp^3s^*$ tight-binding model of GaAs along [001], $1/(2\kappa)$ near midgap is about 5 Å for the $s,p_z$ branch and about 2 Å for the $p_x,p_y$ branch. The first value depends on the model: two-band and Kane models with the measured mass 0.067 give about 6 Å (5.9 to 6.3 Å, depending on the gap used and on the split-off band). If the two spins of the metal couple to different branches, their tails decay at different rates, but both still vanish at depth. The weight $A_\sigma$ depends on the metal and the bond. The relative spin polarization of the tail can therefore stay finite while the tail itself disappears.

The interface also carries a dipole. Let $\phi_i$ be the electrostatic electron energy on layer $i=0,\dots,N-1$, and $\delta n_i$ its excess electrons per cell of area $A$, relative to bulk. Poisson's equation becomes

$$
\phi_{i+1}-2\phi_i+\phi_{i-1}=-C\,\delta n_i,\qquad C=\frac{4\pi d}{A}.
$$

Define $s_i=\phi_i-\phi_{i-1}$, so that $s_{i+1}-s_i=-C\delta n_i$. The deep field vanishes, $s_N=0$, and summing backwards gives $s_i=C\sum_{j\ge i}\delta n_j$. With $\phi_{-1}=0$ in the metal,

$$
\phi_{\rm deep}=\sum_{i=0}^{N-1}s_i
=C\sum_{j=0}^{N-1}(j+1)\,\delta n_j ,
$$

because $\delta n_j$ occurs in the $j+1$ slopes with $i\le j$. Only the sum of the spin charges enters. Magnetism can change this dipole and move the barrier, but it moves it for both spins together.

## Why transmission can still differ

Take flat potentials on each side, a metal ending at site 0, and a semiconductor starting at site 1 with a high-energy site. The joining bond is $\tau_\sigma$. In the metal $\psi_j=e^{ikj}+\rho e^{-ikj}$, where $k$ is the phase per layer and $\rho$ the reflected amplitude. Continuing each bulk solution one site past the interface, and comparing with the actual equations there, gives

$$
t(e^{ik}+\rho e^{-ik})=\tau_\sigma\psi_1,\qquad
tc\,\psi_1=\tau_\sigma(1+\rho).
$$

Here $c$ is the ratio of the continued semiconductor amplitude at site 0 to $\psi_1$. The second equation gives $\rho=(t/\tau_\sigma)c\psi_1-1$. Inserting this in the first,

$$
2it\sin k=\tau_\sigma\psi_1\left(1-g_\sigma c\,e^{-ik}\right),
\qquad g_\sigma=(t/\tau_\sigma)^2 .
$$

The transmitted current is $-2t\,{\rm Im}(c)|\psi_1|^2$ and the incident current is $2t\sin k$. Near the conduction edge $q\simeq\pi/2$, and the chain equations give $c\simeq-i\eta$ with $\eta=\sqrt{(\varepsilon-\delta)/(\varepsilon+\delta)}$. Dividing the currents,

$$
T_\sigma\simeq
\frac{4g_\sigma\eta\sin k_\sigma}
{1+2g_\sigma\eta\sin k_\sigma+g_\sigma^2\eta^2}.
$$

Both transmissions start at $\eta=0$, the common band edge, if the metal has propagating states of both spins there. In a three-dimensional ideal contact these states must also have the transverse momentum and symmetry of the conduction minimum. A half-metal may lack them, and so may an ordinary ferromagnet for one spin; that spin's transport onset may then lie elsewhere. Above the edge, $k_\sigma$ and $\tau_\sigma$ make the magnitudes differ. For this termination, equal $\sin k_\sigma$ and small $g_\sigma\eta$, the weaker bond transmits more: transmission measures matching, not bond strength.

## A self-consistent example

The model has $t=1.5$ eV, a gap $2\delta=1.4$ eV, $d=1.4$ Å and $A=16$ Å$^2$, so $C=15.8$ eV. The metal levels are centred 1.6 eV above $E_F$ and split by a prescribed 2.0 eV, which puts them at 0.6 eV (up) and 2.6 eV (down). The interface bonds are 2.0 eV for up and 1.0 eV for down, representing different orbital character. Before the dipole forms, midgap lies 0.3 eV above $E_F$.

In the semiconductor a layer moment $m_i$ produces a splitting $Im_i$ with $I=1$ eV. For scale, four electrons per layer cell give 1.33 eV from the local exchange formula and 0.91 eV when PW92 correlation is included (0.85 to 0.97 eV with other local fits). The chain itself holds one electron per layer, for which PW92 would give 2.0 eV, still below the staggered instability.

Thirty metal and forty semiconductor layers are joined to semi-infinite leads. Green functions supply the densities, and Newton's method solves for the electrostatic and exchange potentials together. The right lead inherits each spin's potential from the last layer, so a deep splitting is allowed.

The electrostatic step is $-0.396$ eV. Hence

$$
\Phi=0.300+0.700-0.396=0.604\ {\rm eV}
\quad(9.68\times10^{-20}\ {\rm J}).
$$

The computed deep edges differ by about $2\times10^{-10}$ eV. Relative to bulk, the semiconductor gains 0.1247 up electrons per cell and loses 0.1272 down electrons. Multiplied by $C$, these would separately give potential changes of $+1.97$ and $-2.01$ eV between the last metal layer and the first semiconductor layer. Their sum, the physical change, is $-0.04$ eV.

| Depth (Å) | Exchange splitting (eV) | Gap-state polarization |
|---:|---:|---:|
| 1.4 | 0.149 | 0.121 |
| 8.4 | 0.0037 | 0.110 |
| 28.0 | $3.2\times10^{-6}$ | 0.112 |

The polarization is $(\rho_\uparrow-\rho_\downarrow)/(\rho_\uparrow+\rho_\downarrow)$ at $E_F$. It settles near 11%, although the density decays with a length $1/(2\kappa)=3.1$ Å. The plateau is robust but its height is not. At zero temperature it is not converged in the number of self-consistent metal layers: it falls from 11% with 30 layers to 10% with 45, 9% with 60 and 8% with 100, while the barrier, the splittings and the transmissions below keep the digits shown. With potentials converged at $k_BT=0.025$ eV, the barrier (0.605 eV) and the splittings barely move, while the polarization settles near 16% with 30 layers and 17% with 60. Reading barriers from the site potentials of the first layer would suggest two values 0.15 eV apart; that splitting is local. Gap states fill the first-layer density of states of both spins from $E_F$ up to the conduction edge, and its edge singularity lies at 0.604 eV for both. The down spin has no states only between the valence edge at $-0.80$ eV and the bottom of its metal band at $-0.4$ eV.

At 0.05 eV above the barrier, $\eta=\sqrt{0.05/1.45}=0.186$. With $g_\uparrow=0.563$, $g_\downarrow=2.25$, $\sin k_\uparrow=1.00$ and $\sin k_\downarrow=0.76$, the flat-potential formula gives 0.34 and 0.70. Wave matching through the self-consistent potential gives 0.34 and 0.89. The estimate ranks the two spins correctly but is low for the down spin. The exact $c$ does not help: it lowers 0.70 to 0.68. The difference comes mainly from the electrostatic potential near the interface, which the flat formula omits: it alone gives 0.89, while the induced exchange alone gives 0.74.

With both bonds set to 1.5 eV and the metal splitting kept at 2.0 eV, the transmissions are 0.51 and 0.54. The flat formula gives 0.53 and 0.42 here, so the interface potential again matters and even reverses the order. Either way, large exchange splitting alone need not give strong contrast. The shared barrier is then 0.542 eV. Removing the metal splitting, with its level centre held fixed, raises it to 0.626 eV; the metal filling changes too. An imposed 0.1 eV splitting of the semiconductor itself does separate the two transmission onsets, by 0.1 eV.

## What a current measurement would say

Let the thermal current be proportional to $J_\sigma=\int T_\sigma(E)e^{-E/k_BT}\,dE$. At 300 K, $J_\uparrow/J_\downarrow=0.337$. Attributing this ratio wholly to barriers would give

$$
\Phi_\downarrow-\Phi_\uparrow
=k_BT\ln\frac{J_\uparrow}{J_\downarrow}
=0.02585\ln(0.337)=-0.028\ {\rm eV},
$$

a false difference made by the prefactors. The temperature slope is more informative:

$$
-\frac{d\ln J_\sigma}{d(1/k_BT)}
=\frac{\int E\,T_\sigma e^{-E/k_BT}dE}{\int T_\sigma e^{-E/k_BT}dE}.
$$

It gives 0.640 eV (up) and 0.636 eV (down) at 300 K, and 0.616 and 0.615 eV at 100 K. Close to the edge $T_\sigma\propto\sqrt{E-E_c}$, for which the average is $\Phi+\frac32k_BT$. Both slopes therefore approach the same $\Phi$ as $T\to0$.

## Relation to a real contact

The gap and layer geometry are roughly those of GaAs. The barrier is somewhat below the rough 0.8 eV common for metals on n-type GaAs, and no named interface is predicted. One channel replaces the average over transverse momentum. Expanding the chain band at its edge gives an effective mass of about 0.3 electron masses, far above the rough 0.067 of GaAs.

Real contacts also have band bending. For a doping of $10^{17}$ cm$^{-3}$ at 300 K, mass 0.067 and relative permittivity 12.9, the standard depletion formulas give a width of about 900 Å and a maximum field of 0.13 MV/cm. The band bends by 0.013 eV over 10 Å, so the depletion field is weak on the scale of the gap states. The separation is narrower than the model suggests: the slowest gap states of GaAs decay over roughly 5 to 6 Å rather than 3 Å, and the image energy is still 0.03 eV at 10 Å. Classical image lowering is about 0.04 eV and acts on both spins. The tunnelling energy $E_{00}=(e\hbar/2)\sqrt{N_D/(m^*\epsilon)}$ (doping $N_D$, mass $m^*$, permittivity $\epsilon$) is 0.006 eV, below $k_BT=0.026$ eV, but this does not make tunnelling negligible. For a band bending $V_b=0.57$ eV and without the image potential, the flux peaks about $V_b[1-1/\cosh^2(E_{00}/k_BT)]=0.03$ eV below the unlowered barrier top, close to where the image-lowered top lies. From here on, "top" means the lowered one. A WKB estimate that includes the image potential puts roughly 60% of the 300 K current below the top, and about 30% at $10^{16}$ cm$^{-3}$. This is thermionic-field emission, and it lowers the apparent barrier of both spins. At 100 K, $k_BT$ is only 0.009 eV, and nearly all the current tunnels, about 0.2 eV below the top, so the temperature slope no longer measures $\Phi$. The low-temperature limit found above belongs to the flat-band model; lighter doping only extends the range over which the slope stays near $\Phi$, and tunnelling wins at any doping as $T\to0$. In the same WKB estimate at $10^{15}$ cm$^{-3}$, the mean energy of the current above $E_F$ is about 0.60 eV at 100 K, 0.57 eV at 30 K and 0.37 eV at 10 K. These values use a parabolic mass; the slower two-band decay inside the gap lowers the last to 0.34 eV, and moves the 100 K current at $10^{17}$ cm$^{-3}$ from 0.20 to 0.23 eV below the top.

Magnetic and spin-orbit terms can truly split the levels. For $g=2$, a 2 T field gives 0.0002 eV. An assumed Rashba coefficient of 0.05 eV Å gives 0.002 eV at the thermal wavevector; this splitting vanishes at $k=0$ and leaves the two branch minima equal. Both inputs are generous for GaAs, where $|g|$ is below 0.5 and the depletion field alone gives a Rashba coefficient near 0.006 eV Å in the Kane model. Both are small beside the 0.15 eV local splitting. The bulk Dresselhaus term, for a cubic coefficient $\gamma$ of 10 to 28 eV Å$^3$, adds at most 0.0003 eV at the thermal wavevector, but for electrons tunnelling 0.2 eV below the band edge its linear coefficient $\gamma\kappa^2$ reaches roughly 0.03 to 0.1 eV Å. Spin-orbit terms of the interface itself are not estimated here.

In a first-principles calculation within this regime, the barrier follows from one electrostatic line-up:

$$
\Phi=(E_c-\bar V)_{\rm bulk}+\bar V_{\rm deep}-E_F ,
$$

where $\bar V$ is the cell-averaged electrostatic electron energy. The semiconductor must be thick enough for $\bar V$ and the vanishing spin splitting to reach their plateaus. An error in the calculated bulk $E_c$ shifts the barrier equally for both spins, but not necessarily by the full error, because a wrong gap also changes the dipole: in the chain, lowering $E_c$ by 0.5 eV at fixed valence edge lowers the self-consistent barrier by only about 0.25 eV.
